# Electronic Coupling and the Adiabatic Small-Polaron Hopping Barrier: Two Derivations

A calculation of polaron hopping in a memory oxide can supply two energies: a reorganization energy $\lambda$ and an electronic coupling $J$ between neighbouring cation sites. One must then decide what barrier to put into the hopping rate. The diabatic curves cross at $\lambda/4$. Subtracting $|J|$ gives the energy of the lower adiabatic surface at that crossing, but the barrier is measured from the adiabatic minimum, which the coupling lowers too. For $\lambda=1.2$ eV and $|J|=0.20$ eV, including the second lowering changes the barrier of an isolated pair from 0.100 to 0.133 eV. At 300 K, with the same prefactor, that is a factor of $\exp(0.0333/0.02585)\approx3.6$ in the rate.

For a pair of equivalent sites with $2|J|<\lambda$ the barrier is

$$\Delta=\frac{\lambda}{4}-|J|+\frac{J^2}{\lambda}=\frac{(\lambda-2|J|)^2}{4\lambda}. \tag{1}$$

The first derivation below removes the electron and keeps the lattice coordinate. The second removes the lattice and keeps the charge distribution.

## The model

One carrier occupies two orthogonal site states, $a$ and $b$, with a real constant coupling $J$. The lattice is classical. Its coordinates $Q_i$ have force constants $K_i$, the same for both occupations, and relaxed positions $A_i$ or $B_i$ when the carrier is on $a$ or $b$:

$$E_a=\tfrac12\sum_iK_i(Q_i-A_i)^2,\qquad E_b=\tfrac12\sum_iK_i(Q_i-B_i)^2.$$

These are the diabatic energies, with zero at either relaxed diabatic minimum. The reorganization energy is the cost of placing the carrier on $b$ while the lattice is still relaxed around $a$:

$$\lambda=\tfrac12\sum_iK_i(B_i-A_i)^2.$$

## First derivation: diagonalize at fixed lattice

**Reduction to one coordinate.** Let $X_i=\sqrt{K_i}\,Q_i$, and let $\mathbf A$ and $\mathbf B$ now denote the two minima in these scaled coordinates. With $\mathbf D=\mathbf B-\mathbf A$ we have $\lambda=\tfrac12|\mathbf D|^2$. Write any lattice configuration as

$$\mathbf X=\tfrac12(\mathbf A+\mathbf B)+\tfrac12y\,\mathbf D+\mathbf X_\perp,\qquad \mathbf X_\perp\cdot\mathbf D=0.$$

Then $\mathbf X-\mathbf A=\tfrac12(1+y)\mathbf D+\mathbf X_\perp$ and $\mathbf X-\mathbf B=-\tfrac12(1-y)\mathbf D+\mathbf X_\perp$. Squaring and halving gives

$$E_a=\frac{\lambda}{4}(1+y)^2+\tfrac12|\mathbf X_\perp|^2,\qquad E_b=\frac{\lambda}{4}(1-y)^2+\tfrac12|\mathbf X_\perp|^2 .$$

The perpendicular term is common to both states, so it does not affect the electronic mixing. It is smallest at $\mathbf X_\perp=0$ for every $y$. The barrier can therefore be found on this line, where $y=-1$ is relaxed around $a$ and $y=+1$ around $b$.

**Diagonalization.** The mean of the two energies is $\lambda(1+y^2)/4$, and their difference is $E_a-E_b=\lambda y$. The eigenvalues of

$$\begin{pmatrix}E_a&J\\J&E_b\end{pmatrix}$$

are the mean plus or minus $\sqrt{(\lambda y/2)^2+J^2}$:

$$E_\pm(y)=\frac{\lambda}{4}(1+y^2)\pm\frac12R,\qquad R=\sqrt{\lambda^2y^2+4J^2}. \tag{2}$$

**Stationary points.** Since $dR/dy=\lambda^2y/R$,

$$\frac{dE_-}{dy}=\frac{\lambda y}{2}-\frac{\lambda^2y}{2R}=\frac{\lambda y}{2}\left(1-\frac{\lambda}{R}\right).$$

The derivative vanishes at $y=0$ and where $R=\lambda$. The second condition gives

$$y=\pm s,\qquad s=\sqrt{1-\frac{4J^2}{\lambda^2}}.$$

For $2|J|<\lambda$ and $0<y<s$ we have $R<\lambda$, so the energy falls as $y$ grows; beyond $s$ it rises. By symmetry, $y=0$ is the top and $y=\pm s$ are the minima. If $2|J|\ge\lambda$, then $R>\lambda$ for every $y\ne0$, and the sole minimum is at $y=0$. The carrier is then shared equally and there is no hopping barrier.

**Energies.** At the top $R=2|J|$, so $E_-(0)=\lambda/4-|J|$. At a minimum $R=\lambda$, so

$$E_-(\pm s)=\frac{\lambda}{4}\left(2-\frac{4J^2}{\lambda^2}\right)-\frac{\lambda}{2}=-\frac{J^2}{\lambda}.$$

Subtracting the second energy from the first gives equation (1).

The top is lowered in first order because the two site states are degenerate there. At the diabatic minimum they are separated by $\lambda$, so the lowering begins in second order.

## Second derivation: relax the lattice at fixed charge

Let the carrier have probabilities $p_a$ and $p_b=1-p_a$ on the two sites. The coupling energy $2J\,\mathrm{Re}(c_a^*c_b)$ is lowest, for given probabilities, when the relative phase makes it $-2|J|\sqrt{p_ap_b}$. With that phase the total energy is

$$F=p_aE_a(Q)+p_bE_b(Q)-2|J|\sqrt{p_ap_b}.$$

Now minimize over all lattice coordinates at fixed charge. The condition $\partial F/\partial Q_i=0$ gives $Q_i=p_aA_i+p_bB_i$. Hence $Q_i-A_i=p_b(B_i-A_i)$ and $Q_i-B_i=-p_a(B_i-A_i)$, and the lattice part becomes

$$(p_ap_b^2+p_bp_a^2)\,\lambda=p_ap_b\lambda,$$

because $p_a+p_b=1$. Define $u=2\sqrt{p_ap_b}$, which is 0 for a localized carrier and 1 for an equally shared one. The relaxed energy is

$$W(u)=\frac{\lambda}{4}u^2-|J|u=\frac{\lambda}{4}\left(u-\frac{2|J|}{\lambda}\right)^2-\frac{J^2}{\lambda}. \tag{3}$$

For $2|J|<\lambda$ the minimum is at $u_0=2|J|/\lambda$, with energy $-J^2/\lambda$. One value of $u_0$ represents two wells, since $a$ and $b$ may be exchanged. Equal sharing costs

$$W(1)-W(u_0)=\frac{\lambda}{4}\left(1-\frac{2|J|}{\lambda}\right)^2,$$

which is equation (1) again.

It remains to show that this is the barrier for lattice motion on the lower surface. The lower adiabatic energy at fixed $Q$ is the minimum of $F$ over the electronic state. Along any continuous lattice path between the wells, the ground-state charge moves continuously from mostly $a$ to mostly $b$, because $J\ne0$ keeps the two levels apart. Somewhere $p_a=p_b=\tfrac12$, and there the energy is at least $W(1)$. So no path has a lower top.

Conversely, follow the path $Q_i=p_aA_i+p_bB_i$ from one well to the other. The adiabatic energy on it is at most $W(u)$, and $W(u)\le W(1)$ for $u_0\le u\le1$. So this path rises no higher than $W(1)$. The two bounds fix the barrier.

The second route also gives the charge left on the far site at a minimum. From $4p_ap_b=u_0^2$ and $p_a+p_b=1$, the probabilities are $(1\pm\sqrt{1-u_0^2})/2=(1\pm s)/2$. The far site therefore holds $(1-s)/2$.

## What each derivation assumes

Both use a classical lattice, two orthogonal states, constant coupling, equal force constants and motion on the lower surface. They differ in what can be relaxed.

The first derivation needs the energy gap to depend on one coordinate. In return it gives the whole surface, and the diagonalization still works point by point if the diabatic curves are not parabolas or if $J$ depends on $y$; the closed form (1) is then lost. It also gives the curvatures needed for a rate. Using $d(y/R)/dy=1/R-\lambda^2y^2/R^3=4J^2/R^3$,

$$\frac{d^2E_-}{dy^2}=\frac{\lambda}{2}-\frac{2\lambda^2J^2}{R^3}.$$

If the participating modes share one frequency $\omega_0$, then $y$ has an effective mass $M$ with $M\omega_0^2=\lambda/2$. Setting $R=\lambda$ at the minimum and $R=2|J|$ at the top gives the well frequency and the modulus of the imaginary barrier frequency:

$$\omega_w=s\,\omega_0,\qquad \omega_b=\omega_0\sqrt{\frac{\lambda}{2|J|}-1}.$$

The second derivation needs no single coordinate, but it relies on harmonic energies to remove the lattice in closed form. Its curvature with respect to charge is not a lattice force constant, so it does not give these frequencies directly. Its advantage is that it extends easily to more sites.

## More than two sites

Consider a chain in which each site has its own local distortion, as in the Holstein model. Let the distortion lower the site level by $d_i$ at an elastic cost $d_i^2/(2\lambda)$. For site charge $n_i$, minimizing $d_i^2/(2\lambda)-n_id_i$ gives $d_i=\lambda n_i$ and energy $-\lambda n_i^2/2$. A localized polaron thus has binding energy $E_p=\lambda/2$. Energies are now measured from a free carrier in an undistorted chain without coupling.

For a polaron centred on a site, let each neighbour have small amplitude $\epsilon$. To the order needed,

$$W_{\rm site}=-\frac{\lambda}{2}+2\lambda\epsilon^2-4|J|\epsilon .$$

The minimum is at $\epsilon=|J|/\lambda$, giving $-\lambda/2-2J^2/\lambda$, with corrections of order $J^4/\lambda^3$.

For a polaron centred on a bond, each central site has charge $\tfrac12-\epsilon^2$ and each outer neighbour has amplitude $\epsilon$. The central bond contributes $-|J|+2|J|\epsilon^2$, the two outer bonds $-2\sqrt2|J|\epsilon$, and the lattice $-\lambda/4+\lambda\epsilon^2$. Therefore

$$W_{\rm bond}=-\frac{\lambda}{4}-|J|-2\sqrt2|J|\epsilon+(\lambda+2|J|)\epsilon^2 .$$

Its minimum over $\epsilon$ adds $-2J^2/(\lambda+2|J|)=-2J^2/\lambda+4|J|^3/\lambda^2+\dots$ to the first two terms. Taking the bond-centred state as the crossing configuration, the barrier is

$$\Delta_{\rm chain}=\frac{\lambda}{4}-|J|+\frac{4|J|^3}{\lambda^2}+O\!\left(\frac{J^4}{\lambda^3}\right).$$

The second-order terms cancel. So $\lambda/4-|J|$ is wrong in second order for an isolated pair but right through second order for this chain. The choice posed at the start depends on which of the two is being modelled.

## An electron polaron in a memory oxide

Take rough typical values for an electron polaron hopping along the $c$ axis of rutile TiO$_2$, an oxide used in resistive memory: $\lambda=1.2$ eV, $|J|=0.20$ eV, hop length $a=0.30$ nm and $\hbar\omega_0=0.06$ eV. For the pair,

$$\Delta=0.300-0.200+\frac{0.20^2}{1.2}=0.133\ \text{eV}.$$

The minima lie at $|y|=0.943$, and 2.9% of the charge sits on the far site. The barrier is 0.167 eV below the diabatic crossing energy. With the prefactor held fixed, this raises the Boltzmann factor about 630 times at 300 K and 220 times at 358 K (85 °C). These are not rate ratios between coupled and uncoupled sites: without coupling there is no transfer at all.

Differentiating (1) gives $d\Delta/d|J|=-(1-2|J|/\lambda)=-0.67$. A coupling 10% larger or smaller gives 0.120 or 0.147 eV.

**Rate and mobility.** The classical one-way flux is the mean forward velocity, $\sqrt{k_BT/(2\pi M)}$, times the probability density at the top. A harmonic well has the configuration integral $\sqrt{2\pi k_BT/(M\omega_w^2)}$, measured from its minimum, so

$$k=\sqrt{\frac{k_BT}{2\pi M}}\sqrt{\frac{M\omega_w^2}{2\pi k_BT}}\;e^{-\Delta/k_BT}=\frac{\omega_w}{2\pi}e^{-\Delta/k_BT}.$$

Here $\omega_w/2\pi=13.7$ THz, and $k=7.9\times10^{10}$ s$^{-1}$ at 300 K. Numerical integration over the true well changes this by $-1.4\%$.

On a chain with uncorrelated hops at rate $k$ in each direction, the mean square displacement is $2ka^2t$, so $D=a^2k$. The Einstein relation then gives

$$\mu=\frac{ea^2k}{k_BT}\approx2.7\times10^{-3}\ \text{cm}^2/\text{Vs}$$

at 300 K, and $5.3\times10^{-3}$ cm$^2$/Vs at 358 K. This is an estimate, since it puts the pair barrier into a chain and ignores recrossing.

**Neighbouring sites.** Solving the Holstein equations self-consistently on a twelve-site ring gives 0.115 eV, which is 0.018 eV below the pair value and doubles the Boltzmann factor at 300 K. The harmonic prefactor also changes: the product of well frequencies divided by the product of stable saddle frequencies is $1.08\,\omega_0$ on the ring against $0.94\,\omega_0$ for the pair, so the rate rises about 2.3 times. The cubic formula gives $0.100+0.022=0.122$ eV, so higher orders still matter at this coupling.

**Quantum lattice motion.** In the path-integral picture, a free thermal path spreads about its mean position with variance

$$\sum_{n\ne0}\frac{k_BT}{M(2\pi nk_BT/\hbar)^2}=\frac{\hbar^2}{12Mk_BT}.$$

Averaging the potential over this spread adds half the variance times its curvature. That raises the well and lowers the top, reducing the barrier by $\hbar^2(\omega_b^2+\omega_w^2)/(24k_BT)$. With $\hbar\omega_b=0.085$ eV and $\hbar\omega_w=0.057$ eV the reduction is 0.017 eV at 300 K, a factor of 1.9 in the rate. Since $\hbar\omega_b/k_BT\approx3.3$, this leading-order result is a size, not a precise correction.

**Leaving the lower surface.** The Landau-Zener formula, used here as a known result, gives the probability $\exp[-2\pi J^2/(\hbar\lambda|\dot y|)]$. At the flux-weighted thermal speed $\sqrt{\pi k_BT/(2M)}$ the exponent is 13.4 at 300 K. This large value signals adiabatic motion, but it should not be turned into a probability here. The formula assumes a constant speed, so the kinetic energy must be large compared with the gap $2|J|=0.40$ eV between the surfaces at the crossing. That gap is about $15\,k_BT$. In classical motion only a fraction $e^{-2|J|/k_BT}\approx2\times10^{-7}$ of the crossings has enough energy to reach the upper surface at all. The correction is larger when the lattice is quantum. The electronic mixing angle turns at the rate $\lambda/(4|J|)$ per unit $y$ at the top, which adds $\hbar^2\lambda^2/(32MJ^2)\approx0.007$ eV to the lower surface there. A two-surface quantum rate is about 18% below the one-surface rate, so the quantum factor of 1.9 becomes about 1.6. Adiabatic motion is still good enough for an order-of-magnitude estimate. It becomes less accurate as $J$ falls, and it fails when the exponent is of order one or less.

**Field.** Let a field of 1 MV/cm, which is of the order of breakdown fields in TiO$_2$ films, lower site $b$ by $eFa=0.030$ eV. The first-order energy change of a state is its charge on $b$ times this shift. That charge is $\tfrac12$ at the top and $(1-s)/2$ in the starting well, so the pair barrier falls by $s\,eFa/2=0.014$ eV. In a uniform chain the charge centre moves by $a/2$ between the site-centred and bond-centred states, and the first-order lowering is $eFa/2=0.015$ eV.

**The real oxide.** Mobilities reported for rutile crystals near room temperature are very roughly 0.1 to 1 cm$^2$/Vs, depending on direction and method. The estimate above is far lower. The ring and quantum factors, if simply multiplied, raise it about fourfold, which does not close the gap. Nor does changing $\lambda$ or $J$ close it within the classical rate used here. Since $\omega_w<\omega_0$ for the pair (the ring prefactor can exceed $\omega_0$ by about 8%), the pair estimate of the mobility is below $(ea^2\omega_0/2\pi k_BT)\,e^{-\Delta/k_BT}\approx0.5\,e^{-\Delta/k_BT}$ cm$^2$/Vs at 300 K for the same hop length and phonon energy. Reaching even 0.1 cm$^2$/Vs would need a barrier below about $1.6\,k_BT$, too low for a clear picture of separate activated hops. The threshold depends on the prefactor: it becomes about $2.3\,k_BT$ with a quantum factor of 1.9, and about $2.1\,k_BT$ classically if $\hbar\omega_0=0.10$ eV. With the parameters used here the model does not explain the measured mobilities, and as a picture of well-separated activated hops it can at best approach the lowest of them. Device films also break the assumption of equivalent sites, through oxygen vacancies and disorder. By the same first-order argument as for the field, a next site 0.10 eV higher raises the pair barrier by about $0.94\times0.10/2=0.047$ eV. Diagonalizing with the full bias gives 0.051 eV, which slows that hop about sevenfold at 300 K. Equation (1) therefore describes a hop between equivalent sites, and should not be read as the activation energy of a film's conductivity or of its data retention.
